# Mixing entropy and unmixing of a five-cation oxide

Dear colleague,

Two temperatures decide whether your equiatomic rocksalt oxide (Mg,Co,Ni,Cu,Zn)O stays mixed: one below which the solution is unstable to small composition changes, and a higher one below which a set of separate phases has the lower free energy. I derive both for $n$ components, then treat unequal pair interactions, and finish with numbers for $n=5$.

## Premises and conventions

1. The $N$ cation sites are occupied by $n$ species with fractions $c_i\ge 0$, $\sum_i c_i=1$. The other sublattice holds oxygen alone. All energies and entropies below are per cation.
2. Within a phase the cations are distributed at random, and the energy is a sum over pairs of neighbouring cations. Each cation has $z$ such neighbours, and a pair $ij$ has energy $v_{ij}=v_{ji}$, independent of temperature and composition.
3. Every phase, including a pure end member, keeps the rocksalt structure. Interfaces and strain between phases cost nothing, and the free energy contains no terms besides the pair energy and the configurational entropy.
4. The overall composition is fixed at $\bar c_i=1/n$. I write $k$ for Boltzmann's constant.

## Entropy

The number of arrangements is $N!/\prod_i (c_iN)!$. Stirling's formula, $\ln N!=N\ln N-N+O(\ln N)$, gives for large $N$

$$S=-k\sum_i c_i\ln c_i .$$

The logarithm is concave, so Jensen's inequality over the species present gives

$$\frac{S}{k}=\sum_i c_i\ln\frac1{c_i}\le \ln\sum_i c_i\,\frac1{c_i}\le\ln n .$$

Equality holds at $c_i=1/n$. The oxygen sublattice has one arrangement and adds nothing, so the maximum is $k\ln n$ per cation, which is half that per atom.

## Energy

Random occupation gives the pair energy $\frac z2\sum_{ij}v_{ij}c_ic_j$. Inserting $c_i^2=c_i-\sum_{j\ne i}c_ic_j$ turns this into

$$\frac z2\sum_i v_{ii}c_i+\sum_{i<j}\Omega_{ij}c_ic_j,\qquad \Omega_{ij}=z\left[v_{ij}-\tfrac12(v_{ii}+v_{jj})\right].$$

The first sum is linear in the fractions. Added over all phases, it depends on the overall composition alone, which is fixed, so I drop it. With $\Omega_{ii}=0$ the free energy is

$$f(c)=\tfrac12\sum_{ij}\Omega_{ij}c_ic_j+kT\sum_i c_i\ln c_i .$$

Now let all pairs have the same $\Omega_{ij}=\Omega>0$. Because $\sum_{i<j}c_ic_j=\frac12(1-\sum_i c_i^2)$, the free energy divided by $kT$ is, up to a constant,

$$F(c)=\sum_i c_i\ln c_i-\frac K2\sum_i c_i^2,\qquad K=\frac{\Omega}{kT}.$$

## The spinodal

Let half of the material take the composition $\bar c+\delta$ and the other half $\bar c-\delta$, with $\sum_i\delta_i=0$. The linear terms cancel, and to second order $F$ changes by

$$\frac12\sum_i\left(\frac1{\bar c_i}-K\right)\delta_i^2=\frac{n-K}2\sum_i\delta_i^2 .$$

This is negative when $K>n$. The equiatomic solution therefore loses its local stability at

$$kT_s=\frac{\Omega}{n}.$$

## From phase separation to a minimum of $F$

Suppose the material splits into phases with weights $w_\alpha$ and compositions $c^\alpha$. Its free energy is $\sum_\alpha w_\alpha F(c^\alpha)\ge\min F$. This bound can be reached: $F$ does not change when species are permuted, so one can take a minimiser together with its cyclic permutations, all with weight $1/n$. Their average composition is equiatomic. Hence the uniform solution is the equilibrium state exactly when $c_i=1/n$ is a global minimum of $F$.

## Which compositions can be minima

A minimiser has no vanishing $c_i$, because the slope of $x\ln x$ tends to $-\infty$ as $x\to0$, so adding a trace of a missing species lowers $F$. In the interior, a Lagrange multiplier $\mu$ for $\sum_i c_i=1$ gives

$$\ln c_i+1-Kc_i=\mu .$$

The left side is strictly concave in $c_i$ with its maximum at $1/K$. The fractions thus take at most two values, one below and one above $1/K$.

If two species $i$ and $j$ both exceeded $1/K$, moving material from one to the other would have the second derivative $1/c_i+1/c_j-2K<0$, which is impossible at a minimum. A non-uniform minimiser therefore has one enriched species and $n-1$ equal minority species:

$$c_1=\frac{1+(n-1)s}{n},\qquad c_{i>1}=\frac{1-s}{n},\qquad 0<s<1 .$$

The uniform solution is $s=0$. Since $\sum_i c_i^2=[1+(n-1)s^2]/n$, the difference $g(s)=F(s)-F(0)$ is

$$g(s)=\frac{[1+(n-1)s]\ln[1+(n-1)s]+(n-1)(1-s)\ln(1-s)}{n}-\frac{K(n-1)s^2}{2n}.$$

Its derivative is

$$g'(s)=\frac{n-1}{n}\,\varphi(s),\qquad \varphi(s)=\ln\frac{1+(n-1)s}{1-s}-Ks .$$

## The first-order transition for $n>2$

Define

$$s_0=\frac{n-2}{n-1},\qquad K_t=\frac{2(n-1)\ln(n-1)}{n-2},$$

so that $K_ts_0=2\ln(n-1)$. Put $s=s_0/2+t$. Then

$$1+(n-1)s=\frac n2+(n-1)t,\qquad 1-s=\frac{1}{n-1}\left[\frac n2-(n-1)t\right],$$

and at $K=K_t$ the constant $\ln(n-1)$ cancels:

$$\varphi=2\,\mathrm{artanh}\frac{2(n-1)t}{n}-K_tt .$$

This is an odd function of $t$, so $g$ is symmetric about $s_0/2$, and $g(s_0)=g(0)=0$.

For $t>0$ the function $\varphi$ is strictly convex. It vanishes at $t=0$ and, because $2\,\mathrm{artanh}\frac{n-2}{n}=\ln(n-1)$, also at $t=s_0/2$. It is negative between these points and positive beyond. By oddness it is positive for $-s_0/2<t<0$. Thus $g$ rises from zero at $s=0$, falls back to zero at $s_0$, and rises again. At $K_t$ we have $g\ge0$, with equality at $s=0$ and $s=s_0$ alone.

Other values of $K$ follow from

$$g_K(s)=g_{K_t}(s)+(K_t-K)\frac{(n-1)s^2}{2n}.$$

For $K<K_t$ this is positive at every $s>0$, so the uniform solution is the equilibrium state. For $K>K_t$ it is negative at $s_0$, so the material unmixes. The transition lies at

$$kT_t=\frac{\Omega\,(n-2)}{2(n-1)\ln(n-1)} .$$

**The phases below $T_t$.** For $K>K_t$, $\varphi$ is concave on $(0,s_0/2)$ and starts from zero, so any sign change there is from plus to minus and marks no minimum. On $[s_0/2,s_0]$ it is negative. On $(s_0,1)$ it is convex and grows without bound, so it has one root, which is the minimum. The equilibrium state consists of $n$ phases, each enriched in a different species. Equal overall fractions require equal weights $1/n$.

**The jump.** As $T$ rises to $T_t$, this root tends to $s_0$ and not to zero. Each phase then still has the fraction $(n-1)/n$ of its majority species and $1/[n(n-1)]$ of each other species. The energy is $\frac\Omega2(1-\sum_i c_i^2)$, so mixing at $T_t$ absorbs the latent heat

$$L=\frac{\Omega(n-1)s_0^2}{2n}=\frac{\Omega(n-2)^2}{2n(n-1)},\qquad \frac{L}{T_t}=k\,\frac{n-2}{n}\ln(n-1).$$

The entropy jump is positive for $n>2$, so the transition is first order.

**Order of the two temperatures.** At $K_t$ the slope of $\varphi$ at $t=s_0/2$ is positive, by convexity. The slope of an odd function is even, so it is also positive at $s=0$, where it equals $n-K_t$. Hence $K_t<n$ and $T_t>T_s$. Between them the uniform solution is metastable.

**Two components.** For $n=2$, $\varphi=2\,\mathrm{artanh}\,s-Ks$ is strictly convex for $s>0$ and has a positive root when $K>2$. The root grows from zero, so the transition is continuous at $kT=\Omega/2$. The formula for $T_t$ has the same limit as $n\to2$.

**Comparison with pure oxides.** Balancing $k\ln n$ against complete separation means setting $g(1)=\ln n-K(n-1)/(2n)$ to zero, which gives

$$kT_p=\frac{\Omega(n-1)}{2n\ln n}.$$

At $K_t$ we found $g(1)>0$, so $T_p<T_t$: the balance with pure oxides underestimates the unmixing temperature, because partly mixed phases do better.

## Unequal pair parameters

For general $\Omega_{ij}$ the split into $\bar c\pm\delta$ changes $f$ by $\frac12\delta^{\mathsf T}H\delta$, with

$$H_{ij}=nkT\,\delta_{ij}+\Omega_{ij}$$

at the equiatomic composition ($\delta_{ij}$ with two indices is the Kronecker symbol). The allowed $\delta$ satisfy $\sum_i\delta_i=0$. Let $P_{ij}=\delta_{ij}-1/n$ project on this subspace, and let $\lambda$ be the lowest eigenvalue of $P\Omega P$ within it. The lowest curvature is $nkT+\lambda$, so for $\lambda<0$

$$kT_s=-\frac{\lambda}{n}.$$

A minimisation over all vectors, without the projection, could give a lower eigenvalue whose eigenvector violates $\sum_i\delta_i=0$.

Let $\bar\Omega$ be the mean over the $n(n-1)/2$ pairs. The trace of $P\Omega P$ is

$$\sum_i\Omega_{ii}-\frac1n\sum_{ij}\Omega_{ij}=-(n-1)\bar\Omega .$$

The $n-1$ eigenvalues in the subspace therefore average $-\bar\Omega$, and the lowest obeys $\lambda\le-\bar\Omega$. At a fixed positive mean, a spread of the pair parameters cannot lower the spinodal temperature below $\bar\Omega/(nk)$.

As an example, let one species have $\Omega_a$ with all others, and let the remaining pairs have $\Omega_b<\Omega_a$. Exchanges among the $n-1$ equivalent species have eigenvalue $-\Omega_b$. The one remaining direction, $(n-1,-1,\dots,-1)$, has

$$\lambda=-\frac{2(n-1)\Omega_a-(n-2)\Omega_b}{n}.$$

This is the lowest, since $2(n-1)\Omega_a>2(n-1)\Omega_b$ puts it below $-\Omega_b$. The formula for $T_t$ used the permutation symmetry and does not carry over, but below the new $T_s$ the uniform solution is certainly unstable.

## Numbers for (Mg,Co,Ni,Cu,Zn)O

Take a film of this oxide as the oxide layer of a model memory cell, annealed at 800 K, with $n=5$ and an assumed common pair parameter $\Omega=$ 0.30 eV. The temperatures below belong to this model.

| Quantity | Value |
|---|---|
| Maximum entropy, $S/k$ per cation | 1.61 |
| Spinodal, $T_s$ | 696 K |
| Balance with pure oxides, $T_p$ | 865 K |
| First-order unmixing, $T_t$ | 942 K |
| Latent heat at $T_t$, per cation | 67.5 meV |
| Majority fraction in each phase at $T_t$ | 0.800 |

The anneal lies between $T_s$ and $T_t$, so the uniform film is metastable. The root of $\varphi$ above $s_0$ is $s=$ 0.912. The equilibrium state at the anneal has five phases, each with a fraction 0.930 of its majority cation, and a free energy lower than that of the uniform film by 13.1 meV per cation.

Now keep the mean pair parameter but single out Cu: assume $\Omega_a=$ 0.36 eV for the four pairs with Cu and $\Omega_b=$ 0.26 eV for the other six. The lowest projected eigenvalue is $\lambda=$ −0.420 eV, and the spinodal moves to 975 K. This is above both the anneal temperature and the $T_t$ of the equal-parameter model. The same anneal now finds the uniform film unstable, and the unstable direction is the separation of Cu from the other four cations.